Inverse effective mass from interpolated Hamiltonians and Hall errors near crossings

**Setting and theorem**

Let H(k) = Σ_R exp(ik·R) H(R) be an interpolated Hamiltonian: a finite sum of matrices with H(−R) = H(R)†, so that H(k) is Hermitian and smooth. Atomic units are used in the algebra (ħ = m_e = 1, with e > 0 written out where charge matters). The derivatives follow from the same sum,

H_a = ∂H/∂k_a = Σ_R iR_a exp(ik·R) H(R),
H_ab = ∂²H/∂k_a∂k_b = −Σ_R R_aR_b exp(ik·R) H(R).

Matrix elements (H_a)_nm are taken between eigenvectors of H(k) with energies E_n and E_m.

**Theorem.**

(i) If band n is separated from all others at k, then v_a = ∂_aE_n = (H_a)_nn, and the inverse effective-mass tensor is

M_ab = ∂_a∂_bE_n = (H_ab)_nn + 2 Re Σ_{m≠n} (H_a)_nm(H_b)_mn/(E_n − E_m).   (1)

(ii) For a group g of d bands separated from the rest,

∂_a∂_b Σ_{n∈g}E_n = Σ_{n∈g}(H_ab)_nn + 2 Re Σ_{n∈g, m∉g} (H_a)_nm(H_b)_mn/(E_n − E_m).   (2)

If the d bands coincide throughout a neighbourhood, each has the mass tensor obtained by dividing (2) by d.

(iii) Omitting the pair terms inside a split group from (1) preserves the sum of its masses, but in general not its weak-field Hall conductivity. At an isolated touching point a mass tensor need not exist.

Throughout, "mass tensor", and "mass" where a tensor or its element is meant, are short names for the inverse-mass tensor M. M is the curvature of the electron energy, so it is negative at a simple valence-band maximum.

**Proof of the mass formulas**

Let P project onto g. Since P² = P,

(∂_aP)P + P(∂_aP) = ∂_aP.

Multiplying by P on both sides gives 2P(∂_aP)P = P(∂_aP)P, hence P(∂_aP)P = 0. Multiplying instead by 1 − P on both sides gives (1 − P)(∂_aP)(1 − P) = 0. Thus ∂_aP connects the group only with its complement.

The summed energy is Tr PH. As H has no elements between group and complement, Tr[(∂_aP)H] = 0, and

∂_a Σ_{n∈g}E_n = Tr PH_a.

For d = 1 this is the velocity formula. A second derivative gives

∂_b∂_a Σ_{n∈g}E_n = Tr PH_ab + Tr[(∂_bP)H_a].

To find ∂_bP, differentiate PH − HP = 0 and take the element with n in g and m outside:

(∂_bP)_nm(E_m − E_n) + (H_b)_nm = 0,
(∂_bP)_nm = (H_b)_nm/(E_n − E_m).

The trace contains this element times (H_a)_mn, plus the complex conjugate from the opposite block. Their sum is the last term of (2), because exchanging a and b only conjugates the product. Setting d = 1 gives (1).

If the bands coincide throughout a neighbourhood, PH = EP there. Differentiating and multiplying by P on both sides gives PH_aP = (∂_aE)P. Couplings inside the group vanish, every choice of eigenvectors gives the same velocity, and the inner terms of (1) are 0/0. They must be excluded, as in (2).

If the group is split, sum (1) over it. Exchanging n and m conjugates (H_a)_nm(H_b)_mn and reverses E_n − E_m, so the inner terms cancel in pairs. This proves the mass-sum statement in (iii).

**Remark on phases.** Attaching phases exp(ik·r_j) to the orbitals replaces H by D†HD with D diagonal. The eigenvalues, and hence M, are unchanged, but H_a and H_ab change. The intraband and interband terms therefore have no separate meaning without a stated phase convention.

**Lemma 1: the Hall integral**

Assume a constant lifetime τ, independent bands, cubic symmetry and a weak field B along z. The force on an electron is −e(E + v×B), with E the electric field here, and the steady Boltzmann equation is

−e(E + v×B)·∂_k f = −(f − f₀)/τ.

Write f₀′ for the energy derivative of the Fermi function. To first order in the electric field and zeroth in B, the deviation is g₀ = eτf₀′ E·v. To first order in B,

g₁ = eτ(v×B)·∂_k g₀ = e²τ²f₀′ Σ_{db}(v×B)_d M_db E_b.

The derivative of f₀′ does not contribute because (v×B)·v = 0. With v×B = (v_yB, −v_xB, 0) and current density −e∫v_a g, where ∫ means Σ_n∫d³k/(2π)³ with spin states counted as bands,

σ_xy = −e³τ²B I,
I = ∫(−f₀′)(v_x²M_yy − v_xv_yM_xy),   (3)
σ_xx = e²τS, S = ∫(−f₀′)v_x².

Setting the transverse current to zero gives E_y = σ_xyE_x/σ_xx, since σ_yx = −σ_xy. To first order in B, R_H = E_y/(j_xB) = −I/(eS²). For hole density p the Hall factor is

r = epR_H = −pI/S².   (4)

Constant τ cancels from r.

The integrand of (3) may be replaced by its antisymmetrized form

q(M) = ½(v_x²M_yy + v_y²M_xx − 2v_xv_yM_xy).

The original integrand exceeds q by half of

v_x²M_yy − v_y²M_xx = (v_x∂_y − v_y∂_x)(v_xv_y).

This operator differentiates along lines of constant energy, annihilates f₀′(E), and has zero divergence since ∂_yv_x = ∂_xv_y. Its integral vanishes over a closed surface or a full zone, but not in general over an open piece.

An independent form of I follows from h = 1 − f₀. Since −f₀′v_x = ∂_xh, integration by parts gives

I = −∫h[M_xxM_yy − M_xy² + v_x∂_xM_yy − v_y∂_xM_xy].

Averaging this with the version in which x and y are exchanged cancels the third derivatives, because ∂_xM_yy = ∂_yM_xy and ∂_yM_xx = ∂_xM_xy. Thus

I = −∫h(M_xxM_yy − M_xy²).   (5)

At a quadratic touching in three dimensions the surface term on a small sphere vanishes: its area scales as k², v as k, and M stays bounded.

**Lemma 2: an avoided crossing**

Near a crossing line in two dimensions, take

H = v₀·q + (w·q)σ_z + (Δ/2)σ_x.

With u = w·q and ε = √(u² + Δ²/4), the energies are v₀·q ± ε. Then v = v₀ ± wu/ε, and

M_ab = ±w_aw_b(1/ε − u²/ε³) = ±w_aw_bΔ²/(4ε³).   (6)

Here H_ab = 0, so the entire mass is interband. The peak grows as 1/Δ and its width shrinks as Δ, while its area remains finite:

∫du Δ²/(4ε³) = [u/ε] = 2.

Multiplied by ±w, that area gives the velocity change ±2w along a sheet as u passes through the crossing. A calculation that drops the pair loses it however small the gap.

For the local Hall contribution, put v₀×w = v₀ₓw_y − v₀ᵧwₓ. Since w×w = 0, v×w = v₀×w, and q(M) = ±½(v₀×w)²Δ²/(4ε³). Use u and y = v₀·q as coordinates, with d²q = du dy/|v₀×w|. The y integral of −f₀′ is one and the u integral is two, so

∫d²q (−f₀′)q(M) = ±|v₀×w|.   (7)

For v₀ = (3, 1) eV Å and w = (1, 2) eV Å, this is ±5 eV² Å². Numerical integration gives ±4.998 for gaps of both 0.02 and 0.002 eV. The small deficit comes from the finite range |u| ≤ 20Δ, which captures 1/√(1 + 1/1600) of the spike. The one-sided integrand of (3) gives 2v₀ₓw_y = 12 for the upper sheet instead (11.996 numerically). The excess is the derivative term of Lemma 1, which does not vanish on an open piece.

The two signs in (7) cancel if the sheets have equal lifetimes. For gaps well below k_BT the antisymmetrized spikes nearly cancel at each k as well, since both sheets have nearly the same thermal weight. A narrow line crossing need not then spoil the total. If the sheets have different constant lifetimes τ₊ and τ₋, the local sum of τ²∫(−f₀′)q is (τ₊² − τ₋²)|v₀×w|, and the spike must be resolved.

The resolution needed along a line follows from Poisson summation. Let w be the component along the line, κ = Δ/(2w), h_g the grid spacing and s the grid offset in units of h_g. The normalized spike κ²/[2(x² + κ²)^{3/2}] has Fourier transform κ|p_x|K₁(κ|p_x|), with K₁ the modified Bessel function. Hence

grid sum/exact area = 1 + 2Σ_{j≥1} z_jK₁(z_j)cos(2πjs), z_j = 2πjκ/h_g.   (8)

At h_g = κ the ratio is 1.012 with a point on the crossing and 0.988 with the crossing midway between points. At h_g = 10κ it is 5.012 or 0.080. The first follows from the peak alone: h_g/(2κ) = 5.

A fine grid does not remove the physical limits. During τ the magnetic force moves an electron by about eBτv in k. Expanding the deviation at each k to first order in B needs this shift, taken across the spike, to be much smaller than the spike width. The integrated Hall part of an isolated straight crossing is more robust: v×w is constant, so u moves at a constant rate, and the integrated change of the velocity step is exactly proportional to its displacement. That part stays linear in B beyond the limit as long as carriers follow their sheet, but the magnetoconductance loses its weak-field B² form. Carriers jump between sheets (magnetic breakdown) with the Landau–Zener probability exp[−πΔ²/(4eB|v₀×w|)]; for the crossing above at 1 T this is 0.016 for the 0.02 eV gap and 0.96 for the 0.002 eV gap, where the two-sheet picture no longer applies. Independent-band transport also requires ħ/τ to be small compared with the gap.

**Lemma 3: a quadratic touching need not have a mass tensor**

Consider three p-like orbitals with spin. Near the band maximum let their orbital matrix be

K_ii = −½[(γ1 − 2γ2)k² + 6γ2k_i²], K_ij = −3γ3k_ik_j (i ≠ j).

Spin–orbit coupling (Δ_so/3)L·σ separates the upper J = 3/2 quadruplet from the J = 1/2 doublet by Δ_so. For energies small compared with Δ_so, project K onto the quadruplet with

P = (2 + L·σ)/3.

This is correct because L·σ equals 1 on J = 3/2 and −2 on J = 1/2. Write K = −½γ1k² + Q, with Q real, symmetric and traceless. Rotational invariance of P makes Tr PQ = 0. Time reversal and inversion pair the levels, so the projected Q has eigenvalues λ, λ, −λ, −λ. Therefore 4λ² = Tr(PQPQ). The spin trace removes terms linear in σ:

Tr(PQPQ) = (1/9)[8 Tr Q² + 2Σ_i Tr(L_iQL_iQ)].

With (L_i)_ab = −iε_iab, the product of two ε symbols gives Σ_i L_iQL_i = −Q for this Q. Hence Tr(PQPQ) = (2/3)Tr Q² and λ² = Tr Q²/6.

The elements are Q_ii = −3γ2(k_i² − k²/3) and Q_ij = −3γ3k_ik_j. Put T = k_x²k_y² + k_y²k_z² + k_z²k_x² and use Σ_i k_i⁴ = k⁴ − 2T:

Tr Q² = 9γ2²(2k⁴/3 − 2T) + 18γ3²T = 6γ2²k⁴ + 18(γ3² − γ2²)T,

E = −½γ1k² ± √[γ2²k⁴ + 3(γ3² − γ2²)T].   (9)

The plus sign gives heavy holes and the minus sign light holes. Approaching k = 0 along z, the heavy band has M_zz = −γ1 + 2γ2. Approaching along x, expand the root for small k_z at k_y = 0:

√[…] ≈ γ2(k_x² + k_z²) + 3(γ3² − γ2²)k_z²/(2γ2),

M_zz = −γ1 + 2γ2 + 3(γ3² − γ2²)/γ2.

For γ1, γ2, γ3 = 7.0, 2.1, 2.9 the limits are −2.80 and +2.91. They even differ in sign, so no heavy-hole mass tensor exists at the point.

In (1), the numerator is quadratic in k, because H_a vanishes linearly there, and the denominator is quadratic too. Their ratio stays finite. Along x the calculated terms are −9.10 intraband and +12.01 interband, with sum +2.91. At k = 0 the group average is −γ1 = −7.00, which is neither of these heavy-hole limits.

**Why omitted pairs change the Hall result**

Let X_ab be the heavy–light interband contribution to the heavy mass, so that the light mass receives −X_ab. For one heavy and one light state, with weights W = −f₀′, omission changes the integrand by

δq = W_l q_l(X) − W_h q_h(X).   (10)

Here q_h and q_l use the respective velocities. Equal masses have been exchanged, but not equal Hall weights. This completes the proof of (iii).

The sign can be found in the spherical case, γ2 = γ3, where the velocities are parallel and v_l = βv_h with β > 1. Then q_l = β²q_h and δq = (β²W_l − W_h)q_h(X). For any real direction t,

Σ_ab t_at_bX_ab = 2Σ_l |Σ_a t_a(H_a)_hl|²/(E_h − E_l) ≥ 0,

so q_h(X) ≥ 0. Close to the touching the thermal weights are nearly equal and δq ≥ 0. The valence-band I is negative, so omission reduces its magnitude. S contains only velocities and is unchanged, hence r falls when only pairs near the touching are omitted. For a nondegenerate hole gas β²W_l − W_h changes sign where the splitting exceeds about k_BT ln β², so omitting more distant pairs pushes r back up: in the spherical quadruplet model with γ1 = 7 and γ2 = γ3 = 2.5, dropping all heavy–light pairs raises r by 64%. Warping alters the amount further, and it has to be computed.

**Worked example: p-type GaAs**

The example uses rough GaAs parameters: lattice constant a = 5.65 Å, spin–orbit splitting 0.34 eV and the γ values above. The orbitals sit on an fcc lattice with twelve neighbours. With X_i = k_ia/2,

H_xx = 4A cos X_x(cos X_y + cos X_z) + 4B cos X_y cos X_z,
H_xy = −4C sin X_x sin X_y,

and cyclic partners. Expansion at k = 0 and comparison with K gives Aa² = ½(γ1 + 4γ2), (A + B)a² = γ1 − 2γ2 and Ca² = 3γ3. Hence A, B, C = 1.838, −1.170, 2.077 eV. This is a model of the top of the valence band, not a first-principles calculation of GaAs.

At k = (0.03, 0.02, 0.05) Å⁻¹ the heavy–light splitting is 0.117 eV. In units of 1/m_e, the heavy-hole M_zz is

−5.588 + 2.149 = −3.439,

in agreement with the second difference of the eigenvalues. Without the interband term its magnitude would be 62% too large relative to the full value.

Take T = 300 K, p = 10¹⁸ cm⁻³ free holes and τ = 50 fs. The mean inverse mass S/p is 2.386/m_e, so

μ = eτS/p = 210 cm²/Vs,
σ = epμ = 33.6 S/cm.

Only exact doublets are grouped. Equation (4) gives r = 1.248, and the Fermi-sea form (5) gives the same value. Therefore

R_H = 1.248/(ep) = 7.79 cm³/C.

The light sheet holds 5.2% of the holes but supplies 73% of the Hall integral. A few light carriers therefore dominate I, the integral that contains the curvature.

The digits of r belong to this band model, not to GaAs itself. Including the conduction band explicitly, with a gap of 1.42 eV, a Kane energy of 22–25 eV and the same γ values at the band top, lowers r by about 4%: to 1.19–1.20 for the lattice model, and from 1.235 to 1.18–1.19 for the pure k·p form of K. The light-hole share of the Hall integral stays at 71–72%. The γ values matter more: the nearby sets (6.98, 2.06, 2.93) and (6.85, 2.10, 2.90) give r = 1.12 and 1.17 in the lattice model, a shift of up to 10%.

With density, temperature and Fermi level fixed, dropping pairs closer than 0.01, 0.03 and 0.1 eV gives r = 1.232, 1.095 and 0.882. The errors relative to 1.248 are −1.2%, −12.2% and −29.3%. Because each threshold cuts sharply through a small region of k, these errors converge slowly with radial sampling: finer grids move them to about −1.6%, −13.5% and −29.5%, while the full result stays at 1.248. These thresholds remove heavy–light pairs only. The fall has the sign derived from (10) for pairs near the touching. It is not monotonic: the error is about −32% at 0.07 eV and −8% at 0.15 eV, turns positive at about +20% at 0.2 eV, and reaches +35% when all heavy–light pairs are dropped.

Sampling matters separately. Uniform grids offset from k = 0, with all pairs retained, give r = 1.112 at a spacing of 0.050 Å⁻¹ and 1.228 at 0.020 Å⁻¹. These lie 11% and 1.6% below 1.248. The deficit lies in the small light sheet: at 0.050 Å⁻¹ it misses about 16% of I against 0.3% for the heavy sheet, partly offset by S being 3% low. For this model, a sound calculation groups exact doublets, retains heavy–light pairs, avoids the touching point and refines the grid until r settles.

**Comparison with real material**

Room-temperature hole mobility in GaAs at this doping is roughly 200 cm²/Vs; τ was chosen to place the model in that range, so the agreement is not a prediction. The constant lifetime is a further assumption. A lifetime that depends only on energy enters the integrand of S as τ and that of I as τ²; its derivative drops out, like that of f₀′, because (v×B)·v = 0. With the bands and Fermi level fixed, τ proportional to hole energy to the power −0.5 gives r = 1.667, and the power 1.5 gives 1.505. These are 34% and 21% above the constant-τ value, changes comparable in size with the 29% error from dropping pairs closer than 0.1 eV. Neither power law represents the full scattering in GaAs.

At B = 1 T, light holes have ω_cτ = 0.087 and a Landau spacing of 1.1 meV, against k_BT = 26 meV, so the weak-field treatment is reasonable for the average light hole. Lifetime broadening ħ/τ is 13 meV. Regions where the heavy–light splitting is smaller supply about 5% of the Hall integral (the printed 6.4% comes from a grid that samples this small region coarsely), and independent-band transport is doubtful there.

The model also has inversion symmetry, which GaAs lacks. A cubic splitting term with a rough coefficient of 80 eV Å³ gives only an order of magnitude, because the result depends on how the term is continued outside the J = 3/2 quadruplet. At the mean heavy-hole wavevector, 0.079 Å⁻¹, coupling it to the spin in all six states separates the heavy doublet by up to 18 meV to first order over the sampled directions; confining it to the quadruplet gives at most 8 meV and about 4 meV on average over directions. These are below k_BT and comparable with or below ħ/τ, and the effect on r was not calculated. Once the doublets split, their inner pairs can no longer be excluded as exact degeneracies, and the resolution condition of Lemma 2 becomes relevant to them. The numerical output gives the remaining inputs and intermediate values.

Calculated quantities

```
Crossing model: v0 = [3. 1.] eV A, w = [1. 2.] eV A
|v0 x w| = 5.000 eV^2 A^2
gap 0.02 eV: Hall lower -4.998, upper 4.998 eV^2 A^2
  one-sided integrand, upper: 11.996 eV^2 A^2
gap 0.002 eV: Hall lower -4.998, upper 4.998 eV^2 A^2
  one-sided integrand, upper: 11.996 eV^2 A^2
Spike half-width for gap 0.02 eV, w = 1 eV A: 0.010 1/A
spacing/half-width 1: sum/exact on 1.012, off 0.988
spacing/half-width 4: sum/exact on 2.069, off 0.383
spacing/half-width 10: sum/exact on 5.012, off 0.080
GaAs rough inputs: a = 5.65 A, spin-orbit = 0.34 eV
Luttinger g1, g2, g3 = 7.0, 2.1, 2.9
Hoppings A, B, C = 1.838, -1.170, 2.077 eV
k0 = [0.03 0.02 0.05] 1/A, heavy-light splitting 0.1169 eV
heavy Mzz at k0: intraband -5.588 /m_e
  interband 2.149 /m_e
  second difference -3.439 /m_e
heavy Mzz, k->0 along x: -9.10 + 12.01 = 2.91 /m_e
heavy Mzz, k->0 along z: -2.80 + 0.00 = -2.80 /m_e
group average of Mzz at k = 0: -7.000 /m_e
lowest sampled hole energy beyond 0.5 1/A: 0.73 eV
T = 300 K, p = 1e+18 cm^-3, tau = 50 fs, B = 1.0 T
kT = 0.02585 eV, Fermi level above band top 0.0661 eV
mean inverse mass 2.386 /m_e
drift mobility 209.8 cm2/Vs
conductivity 33.61 S/cm
Hall factor, full formula 1.248
Hall factor, Fermi-sea form 1.248
Hall coefficient 7.788 cm3/C
light sheet: density share 0.0518
light sheet: Hall share 0.7269
pairs below 0.01 eV dropped: Hall factor 1.232, error -1.2 %
pairs below 0.03 eV dropped: Hall factor 1.095, error -12.2 %
pairs below 0.1 eV dropped: Hall factor 0.882, error -29.3 %
offset grid, spacing 0.050 1/A: Hall factor 1.112
offset grid, spacing 0.020 1/A: Hall factor 1.228
lifetime ~ energy^-0.5: Hall factor 1.667
lifetime ~ energy^1.5: Hall factor 1.505
light holes: omega_c tau 0.087
light holes: Landau spacing 0.00114 eV
lifetime broadening hbar/tau 0.0132 eV
Hall share with heavy-light splitting below it 0.0638
mean heavy-hole wavevector 0.0794 1/A
inversion asymmetry, rough coefficient 80 eV A^3
  largest heavy doublet splitting at that k 0.01832 eV
```
